# Lowest subband of a thin InAs nanowire: parabolic versus Kane bands: a numerical check

```python
"""Lowest hard-wall subband of a cylindrical InAs nanowire.

Result under test: gamma = A*j^2/R^2 for parabolic bands and
E1 = (sqrt(1 + 4*alpha*gamma) - 1)/(2*alpha) for Kane bands.
A = hbar^2/(2*m), m = band-edge mass, R = radius, j = first zero of J0,
alpha = nonparabolicity. Energies are from the bulk conduction-band edge.
Units inside the program: eV and nm; masses in free-electron masses.
"""
import numpy as np
from math import comb
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jn_zeros, j0, j1, k0e, k1e

radius = 5.0
mass = 0.023
alpha = 2.5
A_free = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
A = A_free / mass
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kT = const.k * 300.0 / const.e
zero0 = jn_zeros(0, 1)[0]
zero1 = jn_zeros(1, 1)[0]


def kane(gamma_value, a=alpha):
    return (np.sqrt(1 + 4 * a * gamma_value) - 1) / (2 * a)


def radial_gradient(R, n):
    """Gradient from cell centres to faces, in normalized variables."""
    h = R / n
    r = (np.arange(n) + 0.5) * h
    face = np.arange(1, n + 1) * h
    gap = np.full(n, h)
    gap[-1] = h / 2          # distance from last centre to the wall
    D = np.diag(-1 / gap) + np.diag(1 / gap[:-1], 1)
    D = np.sqrt(face * gap)[:, None] * D / np.sqrt(r * h)[None, :]
    return D, r


def two_band_energy(R, kz=0.0, n=200):
    """Lowest conduction energy of the coupled two-band Hamiltonian."""
    D, _ = radial_gradient(R, n)
    P = np.sqrt(A / alpha)
    Z = np.zeros((n, n))
    I = np.eye(n)
    H = np.block([[Z, P * D.T, P * kz * I],
                  [P * D, -I / alpha, Z],
                  [P * kz * I, Z, -I / alpha]])
    ev = np.linalg.eigvalsh(H)
    return ev[ev > 0].min()


# Hard-wall eigenvalues from the differential operator
gamma = A * zero0**2 / radius**2
gamma_next = A * zero1**2 / radius**2
D, r = radial_gradient(radius, 400)
lap0 = np.linalg.eigvalsh(D.T @ D)
lap1 = np.linalg.eigvalsh(D.T @ D + np.diag(1 / r**2))
assert abs(A * lap0[0] / gamma - 1) < 2e-4
assert abs(A * lap1[0] / gamma_next - 1) < 1e-3
assert lap0[0] < lap1[0] < lap0[1]

# Kane root, masses and radius dependence from the coupled Hamiltonian
E1 = kane(gamma)
E2 = kane(gamma_next)
E_num = two_band_energy(radius)
assert abs(E_num / E1 - 1) < 2e-4
mass_conf = mass * (1 + alpha * E1)
mass_transport = mass * (1 + 2 * alpha * E1)
assert abs(A_free * zero0**2 / radius**2 / E_num / mass_conf - 1) < 5e-4
kz = 0.02
mass_num = A_free * kz**2 / (two_band_energy(radius, kz) - E_num)
assert abs(mass_num / mass_transport - 1) < 2e-3
exponent = -2 * (1 + alpha * E1) / (1 + 2 * alpha * E1)
up, down = two_band_energy(1.01 * radius), two_band_energy(0.99 * radius)
exponent_num = np.log(up / down) / np.log(1.01 / 0.99)
assert abs(exponent_num - exponent) < 1e-3

# Power series in alpha*gamma: convergence above a critical radius only
R_crit = zero0 * np.sqrt(4 * alpha * A)


def series_terms(R, count):
    g = A * zero0**2 / R**2
    return np.array([g * comb(2 * n, n) / (n + 1) * (-alpha * g)**n
                     for n in range(count)])


wide = 15.0
assert wide > R_crit > radius
assert abs(series_terms(wide, 60).sum()
           / kane(A * zero0**2 / wide**2) - 1) < 1e-8
terms = series_terms(radius, 40)
assert abs(terms[-1]) > 1e6 * abs(terms[0])
first_order = terms[:2].sum()
second_order = terms[:3].sum()

# Three-level Kane model with rough gap and spin-orbit splitting
gap_rough, so_rough = 0.36, 0.39
P2 = A / ((2 / 3) / gap_rough + (1 / 3) / (gap_rough + so_rough))


def three_level_energy(k):
    a, b = np.sqrt(2 * P2 / 3) * k, np.sqrt(P2 / 3) * k
    H = np.array([[0, a, b], [a, -gap_rough, 0],
                  [b, 0, -gap_rough - so_rough]])
    return np.linalg.eigvalsh(H)[-1]


alpha_three = (1 / gap_rough + 1 / (gap_rough + so_rough)
               - 1 / (gap_rough + 2 * so_rough / 3))
small_gamma = 1e-3
E_small = three_level_energy(np.sqrt(small_gamma / A))
assert abs((small_gamma - E_small) / E_small**2 / alpha_three - 1) < 1e-2
E_three = three_level_energy(zero0 / radius)

# Finite barrier: continuity of envelope and of derivative divided by mass
barrier = 2.5


def finite_barrier(mb, a):
    def mismatch(E):
        m_in = mass * (1 + a * E)
        k = np.sqrt(m_in * E / A_free)
        q = np.sqrt(mb * (barrier - E) / A_free)
        return (k * j1(k * radius) * k0e(q * radius) * mb
                - q * k1e(q * radius) * j0(k * radius) * m_in)
    top = kane(gamma, a) if a > 0 else gamma
    return brentq(mismatch, 1e-8, top, xtol=1e-13)


def barrier_grid_energy(E, mb, a):
    """Lowest grid energy with the inner mass evaluated at energy E."""
    h = 0.01
    n_in = round(radius / h)
    n = n_in + 300
    rr = (np.arange(n) + 0.5) * h
    face = np.arange(n + 1) * h
    m_cell = np.where(np.arange(n) < n_in, mass * (1 + a * E), mb)
    m_face = np.empty(n + 1)
    m_face[1:-1] = (m_cell[1:] + m_cell[:-1]) / 2
    m_face[0], m_face[-1] = m_cell[0], m_cell[-1]
    c = A_free * face / (m_face * h**2)
    diag = (c[1:] + c[:-1]) / rr + np.where(np.arange(n) < n_in, 0, barrier)
    off = -c[1:-1] / np.sqrt(rr[1:] * rr[:-1])
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


barrier_results = []
for mb in (0.15, 0.30):
    pair = []
    for a in (0.0, alpha):
        Eb = finite_barrier(mb, a)
        assert abs(barrier_grid_energy(Eb, mb, a) / Eb - 1) < 1e-3
        pair.append(Eb)
    barrier_results.append((mb, pair[0], pair[1]))

# Occupation and electrostatic scales
line_density = 0.1                         # per nm, equal to 1e6 per cm
kF = np.pi * line_density / 2
E_F = kane(gamma + A * kF**2) - E1
assert abs(two_band_energy(radius, kF) - E_num - E_F) < 2e-5
eps_in, eps_out = 15.0, 9.0
bending = coulomb * line_density / eps_in
bending_num = quad(lambda x: 2 * coulomb * line_density * x
                   / (eps_in * radius**2), 0, radius)[0]
assert abs(bending_num / bending - 1) < 1e-9
self_energy = coulomb / (2 * radius) * (1 / eps_out - 1 / eps_in)
self_num = quad(lambda x: coulomb / (2 * x**2)
                * (1 / eps_out - 1 / eps_in), radius, np.inf)[0]
assert abs(self_num / self_energy - 1) < 1e-7

print(f"radius R = {radius:.1f} nm")
print(f"band-edge mass = {mass:.3f} m0")
print(f"nonparabolicity alpha = {alpha:.2f} 1/eV")
print(f"two-band gap 1/alpha = {1/alpha:.3f} eV")
print(f"hbar^2/(2 m0) = {A_free:.6f} eV nm^2")
print(f"A = hbar^2/(2 m) = {A:.5f} eV nm^2")
print(f"first zero of J0 = {zero0:.6f}")
print(f"first zero of J1 = {zero1:.6f}")
print(f"radial wave number j/R = {zero0/radius:.5f} 1/nm")
print(f"parabolic edge gamma = {gamma:.4f} eV")
print(f"alpha*gamma = {alpha*gamma:.4f}")
print(f"square root of 1+4*alpha*gamma = {np.sqrt(1+4*alpha*gamma):.4f}")
print(f"Kane edge E1 = {E1:.4f} eV = {1000*E1:.1f} meV")
print(f"two-band grid value of E1 = {E_num:.4f} eV")
print(f"lowering gamma-E1 = {gamma-E1:.4f} eV")
print(f"ratio E1/gamma = {E1/gamma:.4f}")
print(f"parabolic excess over Kane = {100*(gamma/E1-1):.1f} percent")
print(f"confinement mass = {mass_conf:.4f} m0")
print(f"transport mass at edge = {mass_transport:.4f} m0")
print(f"transport mass from grid = {mass_num:.4f} m0")
print(f"next edge, parabolic = {gamma_next:.4f} eV")
print(f"next edge, Kane = {E2:.4f} eV")
print(f"subband spacing, parabolic = {gamma_next-gamma:.4f} eV")
print(f"subband spacing, Kane = {E2-E1:.4f} eV")
print(f"series through first order in alpha = {first_order:.4f} eV")
print(f"series through second order in alpha = {second_order:.4f} eV")
print(f"critical radius of series = {R_crit:.2f} nm")
print(f"d ln E1/d ln R = {exponent:.4f}")
for R_var in (4.5, 5.5):
    g_var = A * zero0**2 / R_var**2
    print(f"R = {R_var:.1f} nm: parabolic {g_var:.4f}, "
          f"Kane {kane(g_var):.4f} eV")
print(f"rough gap = {gap_rough:.2f} eV, spin-orbit = {so_rough:.2f} eV")
print(f"three-level small-energy alpha = {alpha_three:.3f} 1/eV")
print(f"three-level edge = {E_three:.4f} eV")
print(f"Kane edge with alpha=1/gap = {kane(gamma, 1/gap_rough):.4f} eV")
print(f"rough oxide barrier = {barrier:.1f} eV")
for mb, Ep, Ek in barrier_results:
    print(f"barrier mass {mb:.2f} m0: parabolic {Ep:.4f}, Kane {Ek:.4f} eV")
print(f"thermal energy at 300 K = {kT:.5f} eV")
print(f"Boltzmann factor of Kane spacing = {np.exp(-(E2-E1)/kT):.2e}")
print(f"line density = {line_density*1e7:.1e} 1/cm")
print(f"Fermi wave number = {kF:.4f} 1/nm")
print(f"zero-temperature Fermi energy above E1 = {E_F:.4f} eV")
print(f"relative permittivities: in {eps_in:.0f}, out {eps_out:.0f}")
print(f"band bending, uniform charge = {bending:.4f} eV")
print(f"dielectric self-energy scale = {self_energy:.4f} eV")
print("OK")
```

Printed output:

```
radius R = 5.0 nm
band-edge mass = 0.023 m0
nonparabolicity alpha = 2.50 1/eV
two-band gap 1/alpha = 0.400 eV
hbar^2/(2 m0) = 0.038100 eV nm^2
A = hbar^2/(2 m) = 1.65651 eV nm^2
first zero of J0 = 2.404826
first zero of J1 = 3.831706
radial wave number j/R = 0.48097 1/nm
parabolic edge gamma = 0.3832 eV
alpha*gamma = 0.9580
square root of 1+4*alpha*gamma = 2.1982
Kane edge E1 = 0.2396 eV = 239.6 meV
two-band grid value of E1 = 0.2396 eV
lowering gamma-E1 = 0.1436 eV
ratio E1/gamma = 0.6254
parabolic excess over Kane = 59.9 percent
confinement mass = 0.0368 m0
transport mass at edge = 0.0506 m0
transport mass from grid = 0.0506 m0
next edge, parabolic = 0.9728 eV
next edge, Kane = 0.4551 eV
subband spacing, parabolic = 0.5896 eV
subband spacing, Kane = 0.2154 eV
series through first order in alpha = 0.0161 eV
series through second order in alpha = 0.7195 eV
critical radius of series = 9.79 nm
d ln E1/d ln R = -1.4549
R = 4.5 nm: parabolic 0.4731, Kane 0.2788 eV
R = 5.5 nm: parabolic 0.3167, Kane 0.2083 eV
rough gap = 0.36 eV, spin-orbit = 0.39 eV
three-level small-energy alpha = 2.498 1/eV
three-level edge = 0.2412 eV
Kane edge with alpha=1/gap = 0.2327 eV
rough oxide barrier = 2.5 eV
barrier mass 0.15 m0: parabolic 0.1881, Kane 0.1599 eV
barrier mass 0.30 m0: parabolic 0.1521, Kane 0.1362 eV
thermal energy at 300 K = 0.02585 eV
Boltzmann factor of Kane spacing = 2.40e-04
line density = 1.0e+06 1/cm
Fermi wave number = 0.1571 1/nm
zero-temperature Fermi energy above E1 = 0.0182 eV
relative permittivities: in 15, out 9
band bending, uniform charge = 0.0096 eV
dielectric self-energy scale = 0.0064 eV
OK
```
